**Tilted layered film: transverse Seebeck coefficient from rotation and from resolved layers**

The program tests $S_{xz}=\tfrac12(S_\perp-S_\parallel)\sin2\alpha$, where $S_\parallel$ and $S_\perp$ are the Seebeck coefficients within the layers and along the stacking axis, and $\alpha$ is the angle of that axis from the film normal. It asserts the formula by symbolic rotation, and asserts that none of 20,000 random orientations gives an off-diagonal element above half the principal difference. A slice-by-slice current balance confirms that, with temperature-independent Seebeck coefficients and conductivities, uneven heating through the thickness leaves the ratio of transverse field to mean gradient at 90 µV/K. A finite-element model that knows only the properties of the two materials is solved for two film thicknesses. The differences between the two solutions must reproduce $\kappa_{zz}$, $S_{xz}$ and $S_{zz}$ within 1%; the output shows 24.350 W/(m K), 90.001 µV/K and 71.525 µV/K. For the nickel / bismuth antimony telluride example the output gives a temperature drop of 4.1 K and a transverse voltage of 18.5 mV at 100 W/cm². It also sizes several neglected effects and shows that blocking lateral heat flow raises the ratio of transverse field to normal gradient to about 153 µV/K.

## Verification by program

```python
"""Transverse Seebeck coefficient of a tilted layered film.

Result under test: S_xz = (S_perp - S_par)/2 * sin(2*alpha), hence 90 uV/K in
magnitude at alpha = 45 degrees when S_perp - S_par = 180 uV/K.
S_par, S_perp : Seebeck coefficient within the layers / along the stacking axis
alpha         : angle from the film normal z to the stacking axis, in the xz plane
kappa, sigma  : thermal and electrical conductivity; A = metal, B = semiconductor
Convention    : E = S grad(T) at zero current; Seebeck values are in uV/K.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.spatial.transform import Rotation

# ---------- inputs: rough typical values near 300 K ----------
delta_S = 180.0                        # uV/K, given difference
alpha = np.radians(45.0)
S_A, kappa_A, sigma_A = -20.0, 90.0, 1.2e7   # nickel: uV/K, W/(m K), S/m
kappa_B, sigma_B = 1.5, 1.0e5                # p-type bismuth antimony telluride
t_A = t_B = 1.0e-6                     # layer thicknesses, m
thickness, length = 100e-6, 5e-3       # film, m
heat_flux = 1.0e6                      # W/m^2
T_ref, T_use = 300.0, 350.0            # K
R_interface = 1.0e-8                   # m^2 K/W per interface, rough
f_A = t_A / (t_A + t_B)
f_B = 1.0 - f_A


def principal_seebeck(S_a, S_b, k_a, k_b):
    """Stack values (S_par, S_perp) from the layer properties."""
    par = (f_A*sigma_A*S_a + f_B*sigma_B*S_b) / (f_A*sigma_A + f_B*sigma_B)
    perp = (f_A*S_a/k_a + f_B*S_b/k_b) / (f_A/k_a + f_B/k_b)
    return par, perp


def film_tensor(par, perp, angle):
    """2x2 (x, z) tensor of a uniaxial property, by explicit rotation."""
    c, s = np.cos(angle), np.sin(angle)
    R = np.array([[c, s], [-s, c]])    # carries the z axis to (sin, cos)
    return R @ np.diag([par, perp]) @ R.T


# semiconductor Seebeck value that produces the given difference
share_thermal = (f_B/kappa_B) / (f_A/kappa_A + f_B/kappa_B)
share_electric = f_B*sigma_B / (f_A*sigma_A + f_B*sigma_B)
S_B = S_A + delta_S / (share_thermal - share_electric)
S_par, S_perp = principal_seebeck(S_A, S_B, kappa_A, kappa_B)
assert abs(S_perp - S_par - delta_S) < 1e-9
assert 100.0 < S_B < 250.0             # plausible for this class of material

# ---------- symbolic rotation against the closed formula ----------
a, p, n = sp.symbols('a p n', real=True)
R3 = sp.Matrix([[sp.cos(a), 0, sp.sin(a)], [0, 1, 0], [-sp.sin(a), 0, sp.cos(a)]])
S3 = R3 * sp.diag(p, p, n) * R3.T
assert sp.simplify(S3[0, 2] - (n - p)*sp.sin(2*a)/2) == 0
assert sp.simplify(S3[0, 0] - p - (n - p)*sp.sin(a)**2) == 0
assert sp.simplify(S3[2, 2] - p - (n - p)*sp.cos(a)**2) == 0

S = film_tensor(S_par, S_perp, alpha)
S_minus = film_tensor(S_par, S_perp, -alpha)
assert abs(S[0, 1] - 90.0) < 1e-9 and abs(S_minus[0, 1] + 90.0) < 1e-9

# ---------- no orientation in space exceeds half the difference ----------
rotations = Rotation.random(20000, random_state=1).as_matrix()
rotated = rotations @ np.diag([S_par, S_par, S_perp]) @ rotations.transpose(0, 2, 1)
largest = max(np.abs(rotated[:, i, j]).max() for i, j in ((0, 1), (0, 2), (1, 2)))
assert 89.0 < largest <= 90.0 + 1e-9

# ---------- effective transport tensors of the stack ----------
kappa_par = f_A*kappa_A + f_B*kappa_B
kappa_perp = 1.0 / (f_A/kappa_A + f_B/kappa_B)
sigma_par = f_A*sigma_A + f_B*sigma_B
sigma_perp = 1.0 / (f_A/sigma_A + f_B/sigma_B)
kappa = film_tensor(kappa_par, kappa_perp, alpha)
sigma = film_tensor(sigma_par, sigma_perp, alpha)
kappa_zz = kappa_par*np.sin(alpha)**2 + kappa_perp*np.cos(alpha)**2

# ---------- uneven heating: balance the current slice by slice ----------
z = (np.arange(2000) + 0.5) / 2000     # depth in units of the thickness
slope = np.exp(4*z)                    # strongly uneven dT/dz


def net_current(E_x):
    drive_x = E_x - S[0, 1]*slope
    drive_z = -sigma[1, 0]*drive_x/sigma[1, 1]     # no current along z
    return np.mean(sigma[0, 0]*drive_x + sigma[0, 1]*drive_z) / sigma_perp


E_uneven = brentq(net_current, -1e5, 1e5)
assert abs(E_uneven / slope.mean() - S[0, 1]) < 1e-6


# ---------- finite elements for the real tilted layers ----------
def layered_film(n_x, n_z):
    """Linear triangles, one period in x, layers along x + z = const (45 deg).
    Returns temperature drop, x voltage over one thickness, and z voltage,
    each per unit heat flux; the cell edge is the unit of length."""
    i, j = [v.ravel() for v in np.meshgrid(np.arange(n_x), np.arange(n_z))]

    def node(ii, jj):
        return jj*n_x + ii % n_x

    lower = (node(i, j), node(i+1, j), node(i, j+1))
    upper = (node(i+1, j+1), node(i, j+1), node(i+1, j))
    n_cell, n_node = i.size, n_x*(n_z + 1)
    row = np.arange(2*n_cell)
    one = np.ones(n_cell)
    sign = np.concatenate([one, -one])

    def gradient(k):
        first = np.concatenate([lower[0], upper[0]])
        other = np.concatenate([lower[k], upper[k]])
        return coo_matrix((np.concatenate([sign, -sign]),
                           (np.concatenate([row, row]),
                            np.concatenate([other, first]))),
                          shape=(2*n_cell, n_node)).tocsr()

    G_x, G_z = gradient(1), gradient(2)
    band = np.concatenate([i + j, i + j + 1]) % n_x
    metal = band < n_x // 2
    k_el = np.where(metal, kappa_A, kappa_B) / 2       # times triangle area
    s_el = np.where(metal, sigma_A, sigma_B) / sigma_B / 2
    S_el = np.where(metal, S_A, S_B)

    def stiffness(w):
        return (G_x.T @ diags(w) @ G_x + G_z.T @ diags(w) @ G_z).tocsc()

    K = stiffness(k_el)
    T = np.zeros(n_node)
    T[-n_x:] = 1.0
    free = np.arange(n_x, n_node - n_x)
    T[free] = splu(K[free][:, free].tocsc()).solve(-(K @ T)[free])
    flux = T @ (K @ T) / n_x
    T_x, T_z = G_x @ T, G_z @ T

    C = stiffness(s_el)
    solver = splu(C[1:, 1:].tocsc())                   # node 0 is grounded

    def response(F_x, F_z):
        """Potential and net x current for a driving field F."""
        rhs = G_x.T @ (s_el*F_x) + G_z.T @ (s_el*F_z)
        phi = np.concatenate([[0.0], solver.solve(rhs[1:])])
        return phi, np.sum(s_el*(F_x - G_x @ phi))

    phi_field, I_field = response(np.ones(2*n_cell), np.zeros(2*n_cell))
    phi_heat, I_heat = response(-S_el*T_x, -S_el*T_z)
    E_x = -I_heat / I_field                            # open circuit
    phi = E_x*phi_field + phi_heat
    V_z = -(phi[-n_x:].mean() - phi[:n_x].mean())
    return np.array([1.0, E_x*n_z, V_z]) / flux


period_x = (t_A + t_B) / np.sin(alpha)
cells = 16
rows = int(round(cells * thickness / period_x))
film_single = layered_film(cells, rows)
film_double = layered_film(cells, 2*rows)
growth = film_double - film_single     # surface parts cancel to leading order
fem_kappa_zz = rows / growth[0]
fem_S_xz = growth[1] / growth[0]
fem_S_zz = growth[2] / growth[0]
# 1 percent: remainder of second order in (layer period / film thickness)
assert abs(fem_kappa_zz/kappa_zz - 1) < 0.01
assert abs(fem_S_xz/S[0, 1] - 1) < 0.01
assert abs(fem_S_zz/S[1, 1] - 1) < 0.01
film_fine = layered_film(2*cells, 2*rows)
S_film_coarse = film_single[1] / film_single[0]
S_film_fine = film_fine[1] / film_fine[0]
# 2 percent: mesh error of the fields at the cut layer ends
assert abs(S_film_fine/S_film_coarse - 1) < 0.02

# ---------- the sensor ----------
temperature_drop = heat_flux*thickness / kappa_zz
voltage_mV = S[0, 1]*1e-6 * temperature_drop * length/thickness * 1e3
sensitivity = voltage_mV*1e3 / (heat_flux*1e-4)        # uV per W/cm^2

# ---------- lateral heat flow blocked instead of isothermal faces ----------
grad_T = np.linalg.solve(kappa, np.array([0.0, 1.0]))
blocked = (S @ grad_T)[0] / grad_T[1]
assert abs(blocked - (S[0, 1] - S[0, 0]*kappa[0, 1]/kappa[0, 0])) < 1e-9

# ---------- sizes of neglected effects ----------
R_A, R_B = t_A/kappa_A, t_B/kappa_B
S_perp_int = (S_A*R_A + S_B*R_B) / (R_A + R_B + 2*R_interface)
S_xz_int = (S_perp_int - S_par)/2 * np.sin(2*alpha)
# heat carried by opposite currents in neighbouring layers, unit gradient
J_A = sigma_A*(S_par - S_A)*1e-6
J_B = sigma_B*(S_par - S_B)*1e-6
assert abs(f_A*J_A + f_B*J_B) < 1e-9*abs(J_B)
kappa_circ = -T_ref*1e-6*(f_A*S_A*J_A + f_B*S_B*J_B)
assert kappa_circ > 0
drop_change = 100*(kappa_zz/(kappa_zz + kappa_circ*np.sin(alpha)**2) - 1)
par2, perp2 = principal_seebeck(S_A, S_B, kappa_A, 2*kappa_B)
S_xz_aniso = film_tensor(par2, perp2, alpha)[0, 1]
S_xz_hot = S[0, 1]*T_use/T_ref         # if both materials follow S ~ T
S_xz_40 = film_tensor(S_par, S_perp, np.radians(40.0))[0, 1]

# ---------- output ----------
print(f"given difference S_perp - S_par: {delta_S:.1f} uV/K")
print(f"tilt angle: {np.degrees(alpha):.1f} deg")
print(f"metal: S {S_A:.1f} uV/K, kappa {kappa_A:.1f} W/(m K), sigma {sigma_A:.2e} S/m")
print(f"semiconductor: kappa {kappa_B:.2f} W/(m K), sigma {sigma_B:.2e} S/m")
print(f"layer thickness, each material: {t_A*1e6:.2f} um")
print(f"film thickness: {thickness*1e6:.1f} um; film length: {length*1e3:.1f} mm")
print(f"heat flux: {heat_flux*1e-4:.1f} W/cm2")
print(f"semiconductor share of thermal resistance: {share_thermal:.5f}")
print(f"semiconductor share of in-plane conductance: {share_electric:.5f}")
print(f"semiconductor Seebeck coefficient needed: {S_B:.2f} uV/K")
print(f"S_par: {S_par:.2f} uV/K")
print(f"S_perp: {S_perp:.2f} uV/K")
print(f"S_xx: {S[0, 0]:.2f} uV/K; S_zz: {S[1, 1]:.2f} uV/K")
print(f"S_xz at +45 deg: {S[0, 1]:.2f} uV/K")
print(f"S_xz at -45 deg: {S_minus[0, 1]:.2f} uV/K")
print(f"largest off-diagonal, 20000 random rotations: {largest:.3f} uV/K")
print(f"uneven heating, E_x over mean gradient: {E_uneven/slope.mean():.3f} uV/K")
print(f"kappa_par: {kappa_par:.3f} W/(m K); kappa_perp: {kappa_perp:.3f} W/(m K)")
print(f"kappa_zz: {kappa_zz:.3f} W/(m K); kappa_xz: {kappa[0, 1]:.3f} W/(m K)")
print(f"finite elements, kappa_zz: {fem_kappa_zz:.3f} W/(m K)")
print(f"finite elements, S_xz: {fem_S_xz:.3f} uV/K")
print(f"finite elements, S_zz: {fem_S_zz:.3f} uV/K")
print(f"temperature drop across film: {temperature_drop:.3f} K")
print(f"length over thickness: {length/thickness:.1f}")
print(f"transverse voltage: {voltage_mV:.3f} mV")
print(f"sensitivity: {sensitivity:.2f} uV per W/cm2")
print(f"whole film with cut surfaces, coarse mesh: {S_film_coarse:.2f} uV/K")
print(f"whole film with cut surfaces, fine mesh: {S_film_fine:.2f} uV/K")
print(f"interface thermal resistance, each: {R_interface:.1e} m2 K/W")
print(f"S_xz with interface resistance: {S_xz_int:.2f} uV/K")
print(f"circulating-current part of kappa_par at 300 K: {kappa_circ:.3f} W/(m K)")
print(f"change of temperature drop from it: {drop_change:.2f} percent")
print(f"S_xz with semiconductor kappa doubled: {S_xz_aniso:.2f} uV/K")
print(f"S_xz at {T_use:.0f} K if S grows as T: {S_xz_hot:.1f} uV/K")
print(f"S_xz at 40 deg tilt: {S_xz_40:.2f} uV/K")
print(f"end regions, thickness over length: {100*thickness/length:.1f} percent")
print(f"lateral heat blocked, T_x/T_z: {grad_T[0]/grad_T[1]:.3f}")
print(f"lateral heat blocked, E_x/T_z: {blocked:.2f} uV/K")
print("finished without a failed check")
```

Printed output:

```
given difference S_perp - S_par: 180.0 uV/K
tilt angle: 45.0 deg
metal: S -20.0 uV/K, kappa 90.0 W/(m K), sigma 1.20e+07 S/m
semiconductor: kappa 1.50 W/(m K), sigma 1.00e+05 S/m
layer thickness, each material: 1.00 um
film thickness: 100.0 um; film length: 5.0 mm
heat flux: 100.0 W/cm2
semiconductor share of thermal resistance: 0.98361
semiconductor share of in-plane conductance: 0.00826
semiconductor Seebeck coefficient needed: 164.55 uV/K
S_par: -18.47 uV/K
S_perp: 161.53 uV/K
S_xx: 71.53 uV/K; S_zz: 71.53 uV/K
S_xz at +45 deg: 90.00 uV/K
S_xz at -45 deg: -90.00 uV/K
largest off-diagonal, 20000 random rotations: 89.999 uV/K
uneven heating, E_x over mean gradient: 90.000 uV/K
kappa_par: 45.750 W/(m K); kappa_perp: 2.951 W/(m K)
kappa_zz: 24.350 W/(m K); kappa_xz: -21.400 W/(m K)
finite elements, kappa_zz: 24.350 W/(m K)
finite elements, S_xz: 90.001 uV/K
finite elements, S_zz: 71.525 uV/K
temperature drop across film: 4.107 K
length over thickness: 50.0
transverse voltage: 18.480 mV
sensitivity: 184.80 uV per W/cm2
whole film with cut surfaces, coarse mesh: 89.77 uV/K
whole film with cut surfaces, fine mesh: 89.77 uV/K
interface thermal resistance, each: 1.0e-08 m2 K/W
S_xz with interface resistance: 87.69 uV/K
circulating-current part of kappa_par at 300 K: 0.507 W/(m K)
change of temperature drop from it: -1.03 percent
S_xz with semiconductor kappa doubled: 88.54 uV/K
S_xz at 350 K if S grows as T: 105.0 uV/K
S_xz at 40 deg tilt: 88.63 uV/K
end regions, thickness over length: 2.0 percent
lateral heat blocked, T_x/T_z: 0.879
lateral heat blocked, E_x/T_z: 152.86 uV/K
finished without a failed check
```
